Exact deflection by a repulsive inverse-square potential as a scattering benchmark

Before an implantation calculation follows thousands of ion-atom collisions, one must decide whether its scattering routine can be accepted and, if the routine integrates numerically, how many quadrature nodes each collision needs. A closed-form deflection settles the first question in part: it exposes a wrong energy frame, closest approach or prefactor. The inverse-square potential supplies such a formula, but for a common quadrature rule it cannot settle the number of nodes, for a reason proved below.

**Setting and conventions**

A projectile of mass m₁ and laboratory energy E₀ = m₁v²/2 approaches a free target of mass m₂ at rest. The motion is classical, elastic and non-relativistic. Put M = m₁ + m₂ and μ = m₁m₂/M. The relative motion is that of one particle of mass μ and initial speed v, with energy

E = μv²/2 = E₀m₂/M.

The impact parameter b ≥ 0 is the distance between the incoming straight line and the force centre. The deflection θ, between 0 and π, is the angle between the initial and final relative velocities. The potential is V(r) = C/r² with C > 0, and

a² = C/E,  B² = b² + a².

Lengths are in nm and energies in eV, so C is in eV nm².

**Theorem.** For C > 0, E > 0 and b ≥ 0,

θ = π(1 − b/√(b² + C/E)).

**Lemma 1 (closest approach).** The separation has one minimum, r = B.

Proof. The conserved angular momentum is L = μvb = b√(2μE), so L²/(2μ) = Eb². Energy conservation reads

E = μṙ²/2 + L²/(2μr²) + C/r² = μṙ²/2 + E(b² + a²)/r².

Hence

μṙ²/2 = E(1 − B²/r²).

The radial speed vanishes at r = B. Differentiating with respect to time and dividing by ṙ gives μr̈ = 2EB²/r³, which holds at the turning point too by continuity. It is positive, so the inward motion turns outward there and never turns back. ∎

The centrifugal energy and the potential have the same dependence on r. The potential therefore acts on the radial motion as additional angular momentum, while the actual rate of rotation is still set by L.

**Lemma 2 (swept angle).** Between closest approach and infinity, the direction of the separation turns by Δ = πb/(2B).

Proof. The angular rate is φ̇ = L/(μr²). On the outgoing branch, ṙ = √(2E/μ)·√(1 − B²/r²). Dividing, and using √(2μE)·√(μ/(2E)) = μ,

dφ/dr = b/[r²√(1 − B²/r²)].

Set u = B/r, so that dr/r² = −du/B. The limits r = B and r = ∞ become u = 1 and u = 0, and reversing them removes the minus sign:

Δ = (b/B)∫₀¹ du/√(1 − u²) = (b/B)(π/2). ∎

**Proof of the theorem.** The incoming branch is the time reverse of the outgoing one, so the separation turns by 2Δ in all. Long before the collision the velocity points opposite to the separation; long afterwards it points along it. The angle between the two velocities is therefore

θ = π − 2Δ = π − πb/B.

For b = 0 the motion is along a line and reverses at r = a, so θ = π, as the formula gives. ∎

**Remark 1 (the orbit).** The result also follows without the integral. Let w = 1/r, with φ measured from closest approach. Since ṙ = −(L/μ)dw/dφ, energy conservation divided by Eb² becomes

(dw/dφ)² + (B/b)²w² = 1/b².

The constant w = 1/B also satisfies this equation, but it would be a circular orbit, which Lemma 1 excludes because r̈ > 0 at closest approach. The orbit with w = 1/B at φ = 0 is therefore w = cos(Bφ/b)/B. The separation is infinite where the cosine vanishes, at φ = ±πb/(2B), in agreement with Lemma 2.

**Remark 2 (limits and failure).** For b ≪ a, B ≈ a and θ ≈ π − πb/a. For b ≫ a, b/B = (1 + a²/b²)^(−1/2) ≈ 1 − a²/(2b²), so

θ ≈ πa²/(2b²) = πC/(2Eb²).

The second limit can be found from the impulse on a straight path. With x = vt, the transverse force is 2Cb/(b² + x²)². The substitution x = b tan s gives ∫dx/(b² + x²)² = π/(2b³) over the whole line, so the transverse momentum is (2Cb/v)·π/(2b³) = πC/(vb²). Division by μv, with μv² = 2E, reproduces the limit.

If C is negative, B² = b² − |C|/E. When this is zero or negative, the radial speed of an incoming particle never vanishes and it reaches the centre. The theorem then has no counterpart.

**Corollary 1 (cross section).**

dσ/dΩ = a²π²(π − θ)/[θ²(2π − θ)² sin θ].

Proof. Let x = b/B = (π − θ)/π. From x²(b² + a²) = b²,

b² = a²x²/(1 − x²),  1 − x² = θ(2π − θ)/π².

Particles in a ring of area 2πb db enter the solid angle 2π sin θ dθ, so dσ/dΩ = |d(b²)/dθ|/(2 sin θ). Now

d(b²)/dx = a²[2x(1 − x²) + 2x³]/(1 − x²)² = 2a²x/(1 − x²)²,

and |dx/dθ| = 1/π. Therefore

dσ/dΩ = a²x/[π sin θ (1 − x²)²].

Inserting x and 1 − x² gives the statement. ∎

Near θ = 0 this behaves as πa²/(4θ³). Multiplied by 2πθ dθ, it has a divergent integral: the total cross section is infinite because the potential has no edge. Near θ = π, sin θ ≈ π − θ and the cross section tends to the finite value a²/π².

**Corollary 2 (laboratory quantities).** The projectile leaves at the angle ψ and the target recoils with energy T, where

tan ψ = sin θ/(cos θ + m₁/m₂),

T = T_max sin²(θ/2),  T_max = 4m₁m₂E₀/M².

Proof. The centre of mass moves at m₁v/M. In its frame the projectile has speed m₂v/M before and after. Its final laboratory components are therefore (m₂v cos θ + m₁v)/M along the beam and m₂v sin θ/M across it. Their ratio is tan ψ, and their signs fix the quadrant.

The target has speed m₁v/M in the same frame and moves opposite to the projectile. Its final laboratory velocity is (m₁v/M)(1 − cos θ, −sin θ), whose square is (m₁v/M)²·2(1 − cos θ) = 4(m₁v/M)² sin²(θ/2). Multiplication by m₂/2 and use of m₁v² = 2E₀ gives T. ∎

**Corollary 3 (nuclear stopping).** The integral of the recoil energy over impact parameter, S = ∫T·2πb db, is independent of E₀ at fixed C:

S = 4πCK m₁/M,

K = (π/4)[2Si(π) − Si(2π)] − 1,

where Si(z) = ∫₀^z (sin s/s) ds.

Proof. Because θ/2 = π/2 − πx/2, sin²(θ/2) = cos²(πx/2). With d(b²) from Corollary 1,

S = πa²T_max K,  K = ∫₀¹ cos²(πx/2)·2x/(1 − x²)² dx.

The factor 2x/(1 − x²)² is the derivative of 1/(1 − x²). Integrate by parts. At x = 1 the boundary term vanishes, since cos²(πx/2) falls as (1 − x)² while 1 − x² falls as 2(1 − x). At x = 0 it equals 1. The derivative of cos²(πx/2) is −(π/2)sin πx, hence

K = −1 + (π/2)∫₀¹ sin πx/(1 − x²) dx.

Split 1/(1 − x²) into half of 1/(1 − x) plus half of 1/(1 + x). In the first part put s = π(1 − x); then sin πx = sin s and the integral is Si(π). In the second put s = π(1 + x); then sin πx = −sin s and the integral is −[Si(2π) − Si(π)]. Half their sum is [2Si(π) − Si(2π)]/2, which gives K. Finally,

πa²T_max = π[CM/(m₂E₀)][4m₁m₂E₀/M²] = 4πCm₁/M. ∎

The energy cancels because the area a² falls as 1/E₀ while the largest transfer grows as E₀. Numerically, K = 0.785398 × (2 × 1.851937 − 1.418152) − 1 = 0.7952.

**Proposition (what the benchmark cannot see).** For a repulsive potential that decreases with r and has closest approach r₀, the substitution u = r₀/r = sin t gives

θ = π − (2b/r₀)∫₀^(π/2) g(t) dt,

g(t) = cos t/√[1 − V(r₀/sin t)/E − (b²/r₀²)sin²t].

The midpoint rule in t, a form of Gauss–Mehler quadrature, is exact for V = C/r² with any number of nodes.

Proof. Here r₀ = B and V/E = (a²/B²)sin²t. The square root is √[1 − (a² + b²)sin²t/B²] = cos t, so g = 1. One node integrates a constant without error. ∎

A second potential is therefore needed to choose the number of nodes for this rule. Other rules can have an error for C/r² too: with r₀/r = 1 − x² the integral becomes that of 2/√(2 − x²) from 0 to 1, which is not constant, so one Gauss–Legendre node does not give it exactly. For the Coulomb potential V = κ/r, put q = κ/E and w = 1/r. The swept angle is

Δ = ∫ b dw/√(1 − qw − b²w²),

taken from w = 0 to the zero of the root. Completing the square gives 1 − qw − b²w² = D² − (bw + q/(2b))², with D² = 1 + q²/(4b²). The integral is π/2 − arcsin[q/(2bD)] = π/2 − arctan[q/(2b)], so

θ = 2 arctan[κ/(2Eb)].

For bare nuclear charges 8 and 49, E = 8777 eV and b = 0.020 nm, this is 116.239°. One node misses it by −1.553°, while for the inverse-square potential of the example below, at the same E and b, the one-node error is 2.5 × 10⁻¹⁴ degrees, which is rounding. With the midpoint rule in t, passing the inverse-square test thus says nothing about convergence for other potentials.

**Example: oxygen meeting indium in In2O3**

Take an oxygen ion of 10000 eV, a rough typical energy for a shallow implant, and an indium atom of an In2O3 film. The masses are 15.999 u and 114.818 u, so E = 10000 × 114.818/130.817 = 8777 eV.

To choose C, use the universal screened potential of Ziegler, Biersack and Littmark (ZBL), with κ = Z₁Z₂e²/(4πε₀):

V_ZBL = κφ(r/ℓ)/r,  ℓ = 0.8854a₀/(Z₁^0.23 + Z₂^0.23),

φ(y) = 0.1818e^(−3.2y) + 0.5099e^(−0.9423y) + 0.2802e^(−0.4029y) + 0.02817e^(−0.2016y).

Here a₀ is the Bohr radius and ℓ = 0.01154 nm. This potential is an average over many atom pairs, not an exact reference for this one.

The local exponent −d ln V/d ln r equals 2 where r²V_ZBL is stationary. That happens at r = 0.01885 nm, where V_ZBL is 8252 eV. Setting C equal to r²V_ZBL there gives C = 2.933 eV nm². The stationary point is a maximum, so C/r² touches the ZBL potential from above.

For b = 0.020 nm the collision follows in four lines:

a² = 2.9333/8777.0 = 3.342 × 10⁻⁴ nm²

B = √(4.000 × 10⁻⁴ + 3.342 × 10⁻⁴) = 0.02710 nm

b/B = 0.7381

θ = 180° × (1 − 0.73811) = 47.14°.

A direct integration of both particles' motion in the laboratory, started 20 nm apart, also gives 47.1400°. Using E₀ in place of E would give 43.28°, so the benchmark reveals that fault clearly.

A trajectory started at a finite distance R with the full speed v has total energy E(1 + a²/R²) instead of E. The relative excess is about 8 × 10⁻⁷ at 20 nm, but 0.8 percent at 0.2 nm. The error in the angle need not be as large: in this example a start at 0.2 nm shifts it by only 0.02° if the outgoing motion is followed far out, and by 0.03° if that motion is also stopped at 0.2 nm. The starting distance should be increased until the quantity wanted no longer changes at the accuracy demanded.

The laboratory angle is 41.8°. The largest possible recoil energy is 4294 eV, and this collision transfers 4294 × sin²(23.57°) = 687 eV. The centre-of-mass cross section at θ = 47.14° is 5.17 × 10⁻⁴ nm²/sr; per unit laboratory solid angle it is 6.28 × 10⁻⁴ nm²/sr.

**How far the model represents the atom pair**

At fixed E, the two potentials give these deflections:

b = 0.005 nm: C/r² 132.5°, ZBL 133.2°
b = 0.010 nm: C/r² 93.6°, ZBL 95.2°
b = 0.020 nm: C/r² 47.1°, ZBL 48.9°
b = 0.040 nm: C/r² 16.3°, ZBL 15.2°
b = 0.080 nm: C/r² 4.5°, ZBL 2.5°

The ZBL potential is nowhere the higher one, yet it deflects more in the first three rows. Its force need not be weaker. Write V_ZBL = Ch(r)/r², where h has its maximum, 1, at the tangency radius. The force is

−dV_ZBL/dr = (C/r³)(2h − r dh/dr).

With s the logarithm of r over the tangency radius, h ≈ 1 − cs²/2 for small s, with c > 0. To first order in s the bracket is then 2 + cs, which exceeds 2 for small positive s. Just outside the tangency radius the lower potential therefore pushes harder. This shows that a lower potential can have the stronger force; it does not by itself predict the sign of the difference in each row. At large b the exponential screening wins and the inverse-square tail is too strong.

The match also depends on energy. The local exponent at the head-on turning point of the ZBL potential is 2.58 at E₀ = 2000 eV, 1.98 at 10000 eV and 1.49 at 50000 eV. One fixed C therefore serves a limited energy range.

Stopping shows the same limit. Corollary 3 gives

S = 4π × 2.9333 × 0.79520 × 15.999/130.817 = 3.585 eV nm²

at every energy. The ZBL values are 2.52, 3.12, 3.42 and 3.50 eV nm² at 2000, 5000, 10000 and 20000 eV. Relative to them, the model is 42 percent too high at 2000 eV, but 5 percent too high at 10000 eV. The closeness at 10000 eV owes something to cancellation, since the table shows too little deflection at small b and too much at large b.

**From one collision to the film**

With a rough cubic cell edge of 1.01 nm holding 32 In and 48 O atoms, the densities are 31.1 and 46.6 nm⁻³. Multiplying S by the indium density gives a nuclear loss of 111 eV/nm, against 106 eV/nm for ZBL. A real film also stops the ion on oxygen atoms, by 128 eV/nm in the ZBL model, and through its electrons. The Lindhard–Scharff estimate per target atom, adopted here without derivation, is

S_e = 8π(e²/4πε₀)a₀ Z₁^(7/6)Z₂(Z₁^(2/3) + Z₂^(2/3))^(−3/2) v/v₀,

where v₀ is the Bohr velocity. Summed over both elements it gives 129 eV/nm. The total is then about 363 eV/nm, more than three times the inverse-square indium term. That term must not be used alone to estimate an implantation depth. These losses scale with atomic density, so at fixed composition a less dense film stops the ion proportionally less per nm. Channelling along crystal rows is left out.

Other effects left out of the inverse-square collision have the estimated sizes below, taken at b = 0.020 nm where an impact parameter is needed:

Electronic loss. The Oen–Robinson estimate, 0.045S_e exp(−0.3B/ℓ)/(πℓ²), is 124 eV when the ZBL length ℓ is used in it. Subtracting it from E before the collision raises θ by 0.43°. The estimate depends on the screening assumed: with 0.3 replaced by the slowest ZBL rate, 0.2016, and 0.045 by 0.2016²/2, it gives 70 eV and 0.24°. Only the order of magnitude, a few tenths of a degree, should be relied on.

Quantum spread. A beam localized to a width δ in b has a transverse angular spread of at least 1/(2kδ), where k = √(2μE)/ħ. The classical slope adds |dθ/db|δ, with |dθ/db| = πa²/B³. The sum of squares is smallest when the two terms are equal, at δ² = 1/(2k|dθ/db|), and the spread is then √(|dθ/db|/k). With 3024°/nm = 52.8 rad/nm and k = 7.68 × 10⁴ nm⁻¹, this is 0.026 rad, or 1.5°. It is a width about the classical angle; the mean angle of such a packet moves by only about 0.015°. The width is comparable with the 1.7° difference between the two potentials, but it limits only how sharply one impact parameter fixes one angle. The angular distribution of a broad beam is not blurred at this angle: the partial-wave sum with the exact phase shifts of C/r² gives 5.170 × 10⁻⁴ nm²/sr at 47.14°, the classical value.

Thermal motion. A target speed of √(k_BT/m₂) along the beam, with k_B the Boltzmann constant and T here the temperature, 300 K, changes E by 0.085 percent. Since dθ/d ln E = −πba²/(2B³) = −30°, the angle changes by about 0.03°. This is the effect of the target's speed at fixed b. Its thermal displacement changes b itself: a displacement of 0.005 nm along the direction of b, a rough thermal size, raises the angle by 18.7° if b shrinks and lowers it by 12.4° if b grows. The b in the theorem must therefore be measured from where the atom is at the collision, not from its lattice site.

Neighbouring atoms. In a layer of thickness n^(−1/3), with n the total atomic density, there is one atom per area n^(−2/3), which is the area of a disk of radius n^(−1/3)/√π = 0.132 nm. Collisions beyond this radius contribute 1.5 percent of S in the inverse-square model, so they matter little for its nuclear stopping.

These sizes bear on how well the model describes an oxygen-indium collision. They do not weaken the benchmark, because a routine given V = C/r² must reproduce the theorem whatever real atoms do. For a routine that uses the midpoint rule in t, an acceptance test can therefore use the inverse-square deflection at several b, to check the energy frame and prefactors without quadrature error, and the Coulomb deflection at increasing node number, to check that the quadrature converges. The number of nodes itself should be chosen with the screened potential actually used, because the errors can differ greatly: at b = 0.020 nm, eight nodes miss the Coulomb deflection by 0.024° but the ZBL deflection by only 0.0005°. The numerical output below lists most of these values at higher precision.

Numbers as computed

```
masses O, In: 15.999, 114.818 u
laboratory energy E0: 10000 eV
centre-of-mass energy E: 8777.0 eV
ZBL screening length O-In: 0.01154 nm
tangency radius (exponent 2): 0.01885 nm
ZBL potential at tangency: 8251.8 eV
same as laboratory energy: 9401.7 eV
strength C: 2.93330 eV nm^2
ZBL exponent at head-on apex, E0=2000 eV: 2.584
ZBL exponent at head-on apex, E0=10000 eV: 1.978
ZBL exponent at head-on apex, E0=50000 eV: 1.493
length a = sqrt(C/E): 0.018281 nm
example impact parameter b: 0.020 nm
closest approach: 0.027096 nm
ratio b/closest approach: 0.73811
deflection, formula: 47.1400 deg
deflection, trajectory: 47.1400 deg
deflection if E0 is wrongly used for E: 43.2799 deg
laboratory angle of O: 41.810 deg
maximum recoil energy: 4293.7 eV
recoil energy of In: 686.5 eV
cross section at this angle: 5.1699e-04 nm^2/sr
one-node error, inverse square: 2.5e-14 deg
one-node error, Coulomb: -1.553 deg
exact Coulomb deflection: 116.239 deg
b=0.005 nm: C/r^2 132.51 deg, ZBL 133.16 deg
b=0.010 nm: C/r^2 93.62 deg, ZBL 95.15 deg
b=0.020 nm: C/r^2 47.14 deg, ZBL 48.87 deg
b=0.040 nm: C/r^2 16.29 deg, ZBL 15.21 deg
b=0.080 nm: C/r^2 4.52 deg, ZBL 2.47 deg
Si(pi), Si(2 pi): 1.851937, 1.418152
stopping constant K: 0.795202
stopping on In, C/r^2: 3.5849 eV nm^2
stopping on In, ZBL, E0=2000 eV: 2.5193 eV nm^2
stopping on In, ZBL, E0=5000 eV: 3.1167 eV nm^2
stopping on In, ZBL, E0=10000 eV: 3.4240 eV nm^2
stopping on In, ZBL, E0=20000 eV: 3.5037 eV nm^2
cell edge (rough): 1.01 nm
density of In, O atoms: 31.06, 46.59 nm^-3
film, nuclear loss on In, C/r^2: 111.3 eV/nm
film, nuclear loss on In, ZBL: 106.3 eV/nm
film, nuclear loss on O, ZBL: 127.6 eV/nm
film, electronic loss: 128.8 eV/nm
electronic loss in this collision: 123.6 eV
angle shift if lost beforehand: 0.430 deg
impact parameter set by density: 0.1322 nm
share of C/r^2 stopping beyond it: 1.46 percent
wave number k: 76791 nm^-1
slope |dtheta/db|: 3023.8 deg/nm
quantum spread of angle: 1.50 deg
thermal change of E at 300 K: 0.085 percent
```
